# Singlet and Triplet Transfer Couplings from Fragment Excitation Differences: a program that tests the result

```python
"""Fragment excitation difference (FED) couplings for an ethylene dimer.

Result under test: for two adiabatic states m, n with energies E_m, E_n,
  |V| = |E_m-E_n| |x_mn| / sqrt((x_mm-x_nn)^2 + 4 x_mn^2),
where x is the matrix of the excitation-population operator X:
(electrons + holes on fragment A) - (electrons + holes on fragment B).
Its eigenvectors are the diabatic states A*B and AB*.
t_ia: CIS amplitudes; w: fragment population difference in the MO basis.
States come from RHF/CIS; internal energies are in hartree.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from pyscf import gto, scf, ao2mo, tdscf, lib

lib.num_threads(1)
EV = sc.physical_constants["Hartree energy in eV"][0]
MEV = 1000 * EV
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
CM_PER_MEV = 1e-3 * sc.e / (sc.h * sc.c * 100)
CC, CH, HCC = 1.34, 1.09, 121.5
BASIS = "6-31g"
SPINS = ("singlet", "triplet")


def ethylene(bond, z):
    """Planar molecule, C=C along x, lying at height z (angstrom)."""
    out = np.radians(180 - HCC)
    atoms = []
    for side in (-1, 1):
        atoms.append(("C", (side * bond / 2, 0.0, z)))
        for up in (-1, 1):
            atoms.append(("H", (side * (bond / 2 + CH * np.cos(out)),
                                up * CH * np.sin(out), z)))
    return atoms


def run_cis(atoms):
    mol = gto.M(atom=atoms, basis=BASIS, unit="Angstrom", verbose=0)
    eri = mol.intor("int2e", aosym="s8")
    mf = scf.RHF(mol)
    mf._eri = eri
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    no = mol.nelectron // 2
    co, cv = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:]
    nv = cv.shape[1]
    n = no * nv
    ovov = ao2mo.general(eri, (co, cv, co, cv), compact=False)
    coulomb = ovov.reshape(n, n)
    oovv = ao2mo.general(eri, (co, co, cv, cv), compact=False)
    exchange = oovv.reshape(no, no, nv, nv).transpose(0, 2, 1, 3)
    gaps = mf.mo_energy[None, no:] - mf.mo_energy[:no, None]
    base = np.diag(gaps.ravel()) - exchange.reshape(n, n)
    return dict(mol=mol, mf=mf, eri=eri, co=co, cv=cv, no=no, nv=nv,
                S=mol.intor("int1e_ovlp"),
                singlet=eigh(base + 2 * coulomb), triplet=eigh(base))


@lru_cache(maxsize=None)
def monomer(bond):
    """pi-pi* states of one molecule, phase fixed by the x dipole."""
    r = run_cis(ethylene(bond, 0.0))
    not_pz = [k for k, s in enumerate(r["mol"].ao_labels()) if "pz" not in s]
    assert np.abs(r["co"][not_pz, -1]).max() < 1e-5
    assert np.abs(r["cv"][not_pz, 0]).max() < 1e-5
    x_ao = r["mol"].intor("int1e_r")[0]
    result = {"raw": r}
    for spin in SPINS:
        energies, vecs = r[spin]
        homo_lumo = (r["no"] - 1) * r["nv"]
        k = int(np.argmax(np.abs(vecs[homo_lumo])))
        t = vecs[:, k].reshape(r["no"], r["nv"])
        density = r["co"] @ t @ r["cv"].T
        dip = np.sqrt(2) * np.sum(density * x_ao)
        result[spin] = dict(E=energies[k], P=density * np.sign(dip),
                            dip=abs(dip), weight=vecs[homo_lumo, k] ** 2)
        assert result[spin]["weight"] > 0.7
    return result


def population_element(t1, t2, w_occ, w_vir):
    """Derived matrix element of X between two CIS states."""
    return np.sum((t1 @ w_vir) * t2) + np.sum((w_occ @ t1) * t2)


def closed_formula(E, x):
    return abs((E[0] - E[1]) * x[0, 1]) / np.hypot(x[0, 0] - x[1, 1],
                                                   2 * x[0, 1])


def diabatise(E, x, ref_overlap):
    """Diagonalise x; first state on A; phases from reference states."""
    values, U = np.linalg.eigh(x)
    values, U = values[::-1], U[:, ::-1]
    U = U * np.sign(np.diag(ref_overlap @ U))
    return U.T @ np.diag(E) @ U, values


def analyse(R, d):
    """Dimer at separation R; bond of B longer than bond of A by d."""
    bonds = (round(CC - d / 2, 6), round(CC + d / 2, 6))
    mono = [monomer(b) for b in bonds]
    r = run_cis(ethylene(bonds[0], 0.0) + ethylene(bonds[1], R))
    S, co, cv = r["S"], r["co"], r["cv"]
    nao = len(S)
    half = nao // 2
    sign = np.diag(np.r_[np.ones(half), -np.ones(half)])
    s, u = np.linalg.eigh(S)
    root = (u * np.sqrt(s)) @ u.T
    maps = {"lowdin": root @ sign @ root,
            "mulliken": (sign @ S + S @ sign) / 2}
    out = {"n_ao": nao, "n_conf": r["no"] * r["nv"]}
    for spin in SPINS:
        P = np.zeros((2, nao, nao))
        P[0, :half, :half] = mono[0][spin]["P"]
        P[1, half:, half:] = mono[1][spin]["P"]
        refs = np.array([(co.T @ S @ p @ S @ cv).ravel() for p in P])
        energies, vecs = r[spin]
        overlap = refs @ vecs
        weight = np.sum(overlap ** 2, axis=0)
        pick = np.sort(np.argsort(weight)[-2:])
        assert weight[pick].min() > 0.5
        E, O = energies[pick], overlap[:, pick]
        T = [vecs[:, k].reshape(r["no"], r["nv"]) for k in pick]
        res = dict(E=E, weight=weight[pick].min(), half_gap=(E[1] - E[0]) / 2)
        for name, W in maps.items():
            wo, wv = co.T @ W @ co, cv.T @ W @ cv
            x = np.array([[population_element(a, b, wo, wv) for b in T]
                          for a in T])
            H, values = diabatise(E, x, O)
            res[name] = dict(x=x, V=H[0, 1], values=values,
                             site=H[0, 0] - H[1, 1],
                             formula=closed_formula(E, x))
        left, _, right = np.linalg.svd(O)
        rot = left @ right
        res["V_overlap"] = (rot @ np.diag(E) @ rot.T)[0, 1]
        res["site_mono"] = mono[0][spin]["E"] - mono[1][spin]["E"]
        if spin == "singlet":
            Ps = (P + P.transpose(0, 2, 1)) / 2
            J = scf.hf.dot_eri_dm(r["eri"], Ps[0], hermi=1, with_k=False)[0]
            res["V_coul"] = 2 * np.sum(J * Ps[1])
            res["V_dip"] = (mono[0][spin]["dip"] * mono[1][spin]["dip"]
                            / (R / BOHR) ** 3)
        out[spin] = res
    return out


def fock_space_error():
    """X applied to explicit many-electron states, 2 occupied + 2 virtual."""
    rng = np.random.default_rng(4)
    lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    ann = []
    for p in range(8):
        op = np.eye(1)
        for q in range(8):
            op = np.kron(op, parity if q < p else lower if q == p
                         else np.eye(2))
        ann.append(op)
    ref = np.zeros(256)
    ref[0] = 1
    for p in range(4):
        ref = ann[p].T @ ref
    w = rng.normal(size=(4, 4))
    w = w + w.T
    X = np.zeros((256, 256))
    for s in (0, 1):
        for p in (0, 1):
            for q in (0, 1):
                X += w[p, q] * ann[2 * p + s] @ ann[2 * q + s].T
                X += (w[p + 2, q + 2] * ann[2 * (p + 2) + s].T
                      @ ann[2 * (q + 2) + s])
    t = rng.normal(size=(2, 2, 2))

    def state(amp, kind):
        psi = np.zeros(256)
        for i in (0, 1):
            for a in (0, 1):
                up, down = 2 * (a + 2), 2 * (a + 2) + 1
                if kind == "triplet M=1":
                    term = ann[up].T @ (ann[2 * i + 1] @ ref)
                else:
                    sg = 1 if kind == "singlet" else -1
                    term = (ann[up].T @ (ann[2 * i] @ ref) + sg *
                            ann[down].T @ (ann[2 * i + 1] @ ref)) / np.sqrt(2)
                psi += amp[i, a] * term
        return psi

    derived = population_element(t[0], t[1], w[:2, :2], w[2:, 2:])
    return max(abs(state(t[0], k) @ X @ state(t[1], k) - derived)
               for k in ("singlet", "triplet M=0", "triplet M=1"))


def ct_model(D, V=0.02, te=0.12, th=0.08, detuning=0.05):
    """Two local excitations and two CT states (energies in eV)."""
    H = np.array([[detuning / 2, V, te, th], [V, -detuning / 2, th, te],
                  [te, th, D, 0], [th, te, 0, D]])
    E, C = np.linalg.eigh(H)
    x = C[:, :2].T @ np.diag([2., -2., 0., 0.]) @ C[:, :2]
    Hd, values = diabatise(E[:2], x, C[:2, :2])
    return (Hd[0, 1], (values[0] - values[1]) / 2, V - 2 * te * th / D,
            2 * (1 - (te ** 2 + th ** 2) / D ** 2))


# Operator algebra and the closed two-state formula
fock_error = fock_space_error()
assert fock_error < 1e-11
rng = np.random.default_rng(1)
for _ in range(20):
    h = rng.normal(size=3)
    E2, C2 = np.linalg.eigh(np.array([[h[0], h[2]], [h[2], h[1]]]))
    x2 = C2.T @ np.diag([1.9, -1.7]) @ C2
    assert abs(closed_formula(E2, x2) - abs(h[2])) < 1e-10

# CT dressing: perturbative regime and breakdown
far, near = ct_model(3.0), ct_model(0.15)
assert abs(far[0] - far[2]) < 0.05 * abs(far[2] - 0.02)
assert abs(far[1] - far[3]) < 0.10 * (2 - far[3])
assert near[1] < 1.8 and abs(near[0] - near[2]) > 0.2 * abs(near[2])

# CIS matrices against a separate iterative solver
ref = monomer(CC)
for spin in SPINS:
    td = tdscf.rhf.TDA(ref["raw"]["mf"])
    td.verbose = 0
    td.singlet = spin == "singlet"
    td.nstates = 3
    td.kernel()
    for e in np.atleast_1d(td.e):
        assert np.abs(ref["raw"][spin][0] - e).min() < 1e-5

# Dimers
distances = (3.5, 4.0, 4.5, 5.0, 7.0)
scan = {R: analyse(R, 0.0) for R in distances}
detuned = {d: analyse(4.0, d) for d in (0.01, 0.04)}
sym = scan[4.0]
for spin in SPINS:
    s0 = sym[spin]
    assert np.abs(np.diag(s0["lowdin"]["x"])).max() < 1e-3
    for d, data in detuned.items():
        q = data[spin]
        V = q["lowdin"]["V"]
        assert abs(q["lowdin"]["formula"] - abs(V)) < 1e-10
        # coupling changes only in second order of the antisymmetric stretch
        assert abs(abs(V) - s0["half_gap"]) < 0.05 * s0["half_gap"]
        assert abs(V - q["V_overlap"]) < 0.05 * abs(V)
        assert abs(V - q["mulliken"]["V"]) < 0.05 * abs(V)
        # neighbour shifts the site energies slightly
        assert abs(q["lowdin"]["site"] / q["site_mono"] - 1) < 0.10
assert detuned[0.04]["triplet"]["half_gap"] > 3 * sym["triplet"]["half_gap"]
far_s = scan[7.0]["singlet"]
assert abs(far_s["lowdin"]["V"] / far_s["V_coul"] - 1) < 0.05
assert scan[7.0]["triplet"]["half_gap"] * MEV < 1e-3
ratio = {s: abs(scan[5.0][s]["lowdin"]["V"] / sym[s]["lowdin"]["V"])
         for s in SPINS}
assert ratio["triplet"] < 0.5 * ratio["singlet"]

print(f"Geometry: C=C {CC} A, C-H {CH} A, H-C-C {HCC} deg; basis {BASIS}")
print(f"Dimer: {sym['n_ao']} basis functions, {sym['n_conf']} configurations")
for spin in SPINS:
    m = ref[spin]
    print(f"Monomer {spin}: E {m['E']*EV:.4f} eV, "
          f"HOMO-LUMO weight {m['weight']:.3f}")
print(f"Monomer singlet transition dipole: {ref['singlet']['dip']:.4f} e*bohr")
print("Symmetric dimer, R = 4.0 A")
for spin in SPINS:
    q = sym[spin]
    f = q["lowdin"]
    print(f" {spin}: E {q['E'][0]*EV:.5f}, {q['E'][1]*EV:.5f} eV; "
          f"|x_mn| {abs(f['x'][0, 1]):.4f}")
    print(f"  V {f['V']*MEV:.3f} meV = {f['V']*MEV*CM_PER_MEV:.2f} cm^-1; "
          f"least local weight {q['weight']:.3f}")
for d, data in detuned.items():
    print(f"Detuned dimer, R = 4.0 A, bond difference {d} A")
    for spin in SPINS:
        q = data[spin]
        f = q["lowdin"]
        x = f["x"]
        print(f" {spin}: E {q['E'][0]*EV:.5f}, {q['E'][1]*EV:.5f} eV; "
              f"half gap {q['half_gap']*MEV:.3f} meV")
        print(f"  x_mm {x[0, 0]:.4f}, x_nn {x[1, 1]:.4f}, "
              f"|x_mn| {abs(x[0, 1]):.4f}; "
              f"x_A {f['values'][0]:.4f}, x_B {f['values'][1]:.4f}")
        print(f"  V: Lowdin {f['V']*MEV:.3f}, "
              f"Mulliken {q['mulliken']['V']*MEV:.3f}, "
              f"overlap method {q['V_overlap']*MEV:.3f} meV")
        print(f"  site difference: dimer {f['site']*MEV:.2f}, "
              f"monomers {q['site_mono']*MEV:.2f} meV")
print("Scan, symmetric dimer: couplings in meV, x_A dimensionless")
for R in distances:
    a, b = scan[R]["singlet"], scan[R]["triplet"]
    print(f" R {R} A singlet: FED {a['lowdin']['V']*MEV:.3f}, "
          f"Coulomb {a['V_coul']*MEV:.3f}, "
          f"dipole {a['V_dip']*MEV:.3f}, x_A {a['lowdin']['values'][0]:.4f}")
    if R < 6:
        print(f"  triplet: FED {b['lowdin']['V']*MEV:.4f}, "
              f"x_A {b['lowdin']['values'][0]:.4f}")
    else:
        print(f"  triplet: half gap {b['half_gap']*MEV:.4f}")
print(f"|V(5 A)/V(4 A)|: singlet {ratio['singlet']:.4f}, "
      f"triplet {ratio['triplet']:.4f}")
print("CT model: V 20, t_e 120, t_h 80, detuning 50 meV")
for D, c in ((3000, far), (150, near)):
    print(f" D {D} meV: FED {c[0]*1000:.2f}, perturbation {c[2]*1000:.2f} meV; "
          f"mean |x| {c[1]:.4f}")
print(f" perturbative |x| at D 3000 meV: {far[3]:.4f}")
print("checks complete")
```

Output:

```
Geometry: C=C 1.34 A, C-H 1.09 A, H-C-C 121.5 deg; basis 6-31g
Dimer: 52 basis functions, 576 configurations
Monomer singlet: E 8.6327 eV, HOMO-LUMO weight 0.940
Monomer triplet: E 3.4179 eV, HOMO-LUMO weight 0.975
Monomer singlet transition dipole: 1.7581 e*bohr
Symmetric dimer, R = 4.0 A
 singlet: E 8.22434, 8.86011 eV; |x_mn| 1.9389
  V 317.886 meV = 2563.92 cm^-1; least local weight 0.950
 triplet: E 3.36524, 3.40317 eV; |x_mn| 1.9913
  V 18.963 meV = 152.95 cm^-1; least local weight 0.993
Detuned dimer, R = 4.0 A, bond difference 0.01 A
 singlet: E 8.22051, 8.86412 eV; half gap 321.805 meV
  x_mm -0.3039, x_nn 0.2984, |x_mn| 1.9153; x_A 1.9361, x_B -1.9416
  V: Lowdin 317.900, Mulliken 317.901, overlap method 317.898 meV
  site difference: dimer 99.97, monomers 104.19 meV
 triplet: E 3.32432, 3.44452 eV; half gap 60.104 meV
  x_mm -1.8897, x_nn 1.8895, |x_mn| 0.6283; x_A 1.9912, x_B -1.9914
  V: Lowdin 18.964, Mulliken 18.964, overlap method 18.964 meV
  site difference: dimer 114.07, monomers 114.67 meV
Detuned dimer, R = 4.0 A, bond difference 0.04 A
 singlet: E 8.16798, 8.91941 eV; half gap 375.717 meV
  x_mm -1.0421, x_nn 1.0197, |x_mn| 1.6404; x_A 1.9263, x_B -1.9486
  V: Lowdin 318.117, Mulliken 318.132, overlap method 318.087 meV
  site difference: dimer 399.82, monomers 416.83 meV
 triplet: E 3.15868, 3.61661 eV; half gap 228.966 meV
  x_mm -1.9849, x_nn 1.9841, |x_mn| 0.1650; x_A 1.9909, x_B -1.9917
  V: Lowdin 18.975, Mulliken 18.980, overlap method 18.979 meV
  site difference: dimer 456.36, monomers 458.75 meV
Scan, symmetric dimer: couplings in meV, x_A dimensionless
 R 3.5 A singlet: FED 636.633, Coulomb 388.906, dipole 290.694, x_A 1.8033
  triplet: FED 77.9516, x_A 1.9664
 R 4.0 A singlet: FED 317.886, Coulomb 248.236, dipole 194.742, x_A 1.9389
  triplet: FED 18.9633, x_A 1.9913
 R 4.5 A singlet: FED 180.559, Coulomb 166.894, dipole 136.774, x_A 1.9870
  triplet: FED 3.7548, x_A 1.9983
 R 5.0 A singlet: FED 119.391, Coulomb 117.534, dipole 99.708, x_A 1.9973
  triplet: FED 0.5560, x_A 1.9998
 R 7.0 A singlet: FED 39.631, Coulomb 39.635, dipole 36.337, x_A 1.9998
  triplet: half gap 0.0000
|V(5 A)/V(4 A)|: singlet 0.3756, triplet 0.0293
CT model: V 20, t_e 120, t_h 80, detuning 50 meV
 D 3000 meV: FED 13.58, perturbation 13.60 meV; mean |x| 1.9954
 D 150 meV: FED -48.44, perturbation -108.00 meV; mean |x| 1.5756
 perturbative |x| at D 3000 meV: 1.9954
checks complete
```
